# The Oxygen-Oxygen Weight in X-ray Scattering from Amorphous HfO2

## Problem

A simulated sample of amorphous HfO2 is to be compared with an X-ray total structure factor. Take the scattering weight of each atom to be its atomic number, \(Z_{\rm Hf}=72\) and \(Z_{\rm O}=8\).

(a) Starting from the scattered intensity, derive the Faber-Ziman decomposition of the total structure factor into partial structure factors.

(b) Show that the oxygen-oxygen partial enters with a weight of about 3.3 percent, and find the other two weights.

(c) Decide whether oxygen-oxygen pairs therefore supply 3.3 percent of the total at every wave vector \(Q\).

(d) Estimate how the weight changes when atomic numbers are replaced by \(Q\)-dependent form factors, and when charge, composition or dispersion is altered.

## Solution

### (a) From intensity to partial structure factors

Consider \(N\) atoms at positions \(\mathbf r_a\), with real scattering weights \(f_a\) in units of electrons. All atoms of one species have the same weight. The coherent intensity per atom, in electron units, is

\[
\frac{I(\mathbf Q)}{N}=\frac1N\left|\sum_a f_a e^{i\mathbf Q\cdot\mathbf r_a}\right|^2
=\frac1N\sum_{a,b}f_af_b\,e^{i\mathbf Q\cdot(\mathbf r_a-\mathbf r_b)} .
\]

The terms with \(a=b\) have phase factor 1. If \(c_i\) is the atomic fraction of species \(i\), they add up to

\[
\frac1N\sum_a f_a^2=\sum_i c_i f_i^2\equiv\langle f^2\rangle .
\]

This part contains no information about distances. The remaining terms are grouped by species. For \(\mathbf Q\) away from the forward direction, define

\[
S_{ij}(\mathbf Q)-1=\frac{1}{Nc_ic_j}\,
\mathrm{Re}\sum_{a\in i}\ \sum_{\substack{b\in j\\ b\neq a}}
e^{i\mathbf Q\cdot(\mathbf r_a-\mathbf r_b)} .
\]

Exchanging \(i\) and \(j\) turns the double sum into its complex conjugate, so \(S_{ij}=S_{ji}\). Multiplying the definition by \(c_ic_jf_if_j\) and summing over both indices restores the terms with \(a\ne b\):

\[
\frac{I}{N}=\langle f^2\rangle+\sum_{i,j}c_ic_jf_if_j\,(S_{ij}-1).
\]

The term that does not multiply any \(S_{ij}\) can be simplified, because

\[
\sum_{i,j}c_ic_jf_if_j=\Big(\sum_i c_if_i\Big)^2\equiv\langle f\rangle^2 .
\]

Hence

\[
\frac{I}{N}-\langle f^2\rangle+\langle f\rangle^2=\sum_{i,j}c_ic_jf_if_j\,S_{ij}.
\]

The Faber-Ziman total structure factor is the left side divided by \(\langle f\rangle^2\). Since the orders Hf-O and O-Hf give equal terms, they can be combined:

\[
S=\frac{I/N-\langle f^2\rangle+\langle f\rangle^2}{\langle f\rangle^2}
=\sum_{i\le j}w_{ij}S_{ij},\qquad
w_{ij}=(2-\delta_{ij})\frac{c_ic_jf_if_j}{\langle f\rangle^2}.
\]

The weights add to 1, because their numerators are the terms in the expansion of \(\langle f\rangle^2\). They depend on composition and scattering power, and not on how the atoms are arranged. The arrangement enters through the \(S_{ij}\).

For an isotropic glass, let \(\rho\) be the total number density and \(g_{ij}(r)\) the pair distribution function. Around an atom of species \(i\), the density of species \(j\) is \(c_j\rho g_{ij}(r)\). There are \(Nc_i\) such central atoms, so the prefactor \(1/(Nc_ic_j)\) cancels both fractions. The uniform background contributes to forward scattering alone and is subtracted. Averaging the phase over directions gives \(\sin(Qr)/(Qr)\), and therefore

\[
S_{ij}(Q)=1+4\pi\rho\int_0^\infty r^2\,[g_{ij}(r)-1]\frac{\sin Qr}{Qr}\,dr .
\]

When \(g_{ij}-1\) is smooth and decays at large distance, the rapid oscillations cancel at large \(Q\), and \(S_{ij}\to1\).

### (b) The three weights

For HfO2, \(c_{\rm Hf}=1/3\) and \(c_{\rm O}=2/3\). The mean scattering weight is

\[
\langle f\rangle=\frac{72+2\times8}{3}=\frac{88}{3}=29.33\ \text{electrons per atom}.
\]

The factor \(1/3\) cancels between the numerator and denominator of each weight, so one may work per formula unit: hafnium supplies 72 out of 88, and the two oxygens together supply 16. Thus

\[
w_{\rm OO}=\left(\frac{16}{88}\right)^2=\left(\frac{2}{11}\right)^2=\frac{4}{121}=3.306\%,
\]

\[
w_{\rm HfO}=2\,\frac{72\times16}{88^2}=\frac{36}{121}=29.752\%,
\qquad
w_{\rm HfHf}=\left(\frac{72}{88}\right)^2=\frac{81}{121}=66.942\%.
\]

This is the required result: 3.3 percent is the coefficient of \(S_{\rm OO}\) in the total.

The small coefficient does not mean that there are few oxygen pairs. In a large sample, a fraction \(c_{\rm O}^2=4/9\), or 44.44 percent, of all ordered pairs are O-O. If both species scattered equally, this would also be the Faber-Ziman weight. The atomic numbers reduce it by the factor

\[
\left(\frac{f_{\rm O}}{\langle f\rangle}\right)^2
=\left(\frac{8}{88/3}\right)^2=\left(\frac{3}{11}\right)^2=\frac{9}{121},
\qquad
\frac49\times\frac9{121}=\frac4{121}.
\]

The consequence for sampling follows directly. Suppose \(S_{\rm OO}\) is wrong by 0.3 at some \(Q\), while the other two partials are held fixed. With these weights the total changes by \(0.3\times4/121=0.0099\). Agreement with an X-ray total at a tolerance larger than this would not reveal the error. Oxygen positions also affect \(S_{\rm HfO}\), whose weight is nine times larger, so the total is not insensitive to oxygen as such.

The decomposition can be tested on a disordered structure. Take 64 Hf and 128 O atoms in a periodic cube of edge 13.389 Å, pushed apart as soft spheres of different contact distances and then given small random displacements. For 1871 wave vectors below 4.5 Å\(^{-1}\), compute the total from the squared amplitude and the partials from explicit pair sums. A least-squares solution with three unknown coefficients returns the weights above, with a largest absolute error of \(4\times10^{-16}\).

### (c) A coefficient is not a share at every \(Q\)

The fraction of the total associated with O-O pairs at a given \(Q\) is

\[
\frac{w_{\rm OO}S_{\rm OO}(Q)}{S(Q)},
\]

which equals \(w_{\rm OO}\) if \(S_{\rm OO}(Q)=S(Q)\neq0\), and generally differs from it otherwise. Values from the same packing, averaged over bins of \(Q\) with atomic-number weights held constant, show the difference:

| \(Q\) (Å\(^{-1}\)) | \(S\) | \(S_{\rm OO}\) | O-O share |
|---|---:|---:|---:|
| 2.0–2.5 | 2.003 | 0.613 | 1.01% |
| 3.0–3.5 | 0.556 | 1.695 | 10.07% |
| 4.0–4.5 | 1.575 | 0.530 | 1.11% |

In the middle row the O-O term is \(0.0331\times1.695=0.0560\), and \(0.0560/0.556\) is about 10 percent. The share is large there because \(S_{\rm OO}\) is high where the total is low. These values belong to the soft-sphere packing and are not predictions for the oxide.

Between 1.0 and 1.5 Å\(^{-1}\) the packing gives \(S=-0.689\). This is permitted. The intensity cannot be negative, but the definition of \(S\) subtracts \(\langle f^2\rangle\), so the condition \(I\ge0\) gives

\[
S\ge1-\frac{\langle f^2\rangle}{\langle f\rangle^2}
=1-\frac{(72^2+2\times8^2)/3}{(88/3)^2}
=1-\frac{3\times5312}{7744}\approx-1.06 .
\]

Where \(S\) is negative or near zero, the ratio above no longer has the meaning of a fraction of a positive whole. The coefficient \(w_{\rm OO}\) remains well defined.

There is one limit in which the coefficient becomes the share. If the weights are constant and all \(S_{ij}\to1\) at large \(Q\), then \(S\to1\) and the O-O share tends to \(4/121\). Near 40 Å\(^{-1}\), averages over 2000 sampled wave vectors of the packing give 1.043, 1.048 and 0.940 for the Hf-Hf, Hf-O and O-O partials. They lie close to 1, with departures of a few hundredths in this finite sample.

The coefficient also depends on the definition of the partials. The Ashcroft-Langreth convention uses

\[
S^{\rm AL}_{ij}=\delta_{ij}+\sqrt{c_ic_j}\,(S_{ij}-1).
\]

Substitution into the intensity gives \(I/N=\sum_{i,j}\sqrt{c_ic_j}f_if_jS^{\rm AL}_{ij}\). After division by \(\langle f^2\rangle\), the O-O coefficient is \(c_{\rm O}f_{\rm O}^2/\langle f^2\rangle\), which is a different quantity. The figure of 3.3 percent must therefore be quoted with the name Faber-Ziman.

### (d) Form factors and other corrections

The atomic number is the \(Q=0\) value of a neutral atom's form factor without dispersion corrections. For a spherical electron density \(n(r)\),

\[
f(Q)=4\pi\int_0^\infty r^2n(r)\frac{\sin Qr}{Qr}\,dr,
\qquad f(0)=Z .
\]

At each \(Q\) the derivation in (a) still applies, with \(f_i(Q)\) in place of \(Z_i\). Writing \(x=f_{\rm O}/f_{\rm Hf}\),

\[
w_{\rm OO}(Q)=\left(\frac{2f_{\rm O}}{f_{\rm Hf}+2f_{\rm O}}\right)^2
=\left(\frac{2x}{1+2x}\right)^2 .
\]

This increases with \(x\), so the weight falls whenever oxygen loses scattering power faster, in proportion, than hafnium. Free-atom densities from a spherical, nonrelativistic, exchange-only local-density calculation give:

| \(Q\) (Å\(^{-1}\)) | \(f_{\rm Hf}\) | \(f_{\rm O}\) | \(w_{\rm OO}\) |
|---:|---:|---:|---:|
| 0 | 72.0 | 8.00 | 3.31% |
| 2 | 63.5 | 6.25 | 2.70% |
| 4 | 52.5 | 3.82 | 1.61% |
| 8 | 35.7 | 1.86 | 0.89% |
| 16 | 19.0 | 1.16 | 1.17% |

At 4 Å\(^{-1}\), for example, the less rounded values \(f_{\rm Hf}=52.51\) and \(f_{\rm O}=3.817\) give \(2f_{\rm O}=7.63\) and a denominator sum of 60.14, so \(w_{\rm OO}=(7.63/60.14)^2=1.61\%\). This is about half the atomic-number value. The weight is not monotonic: it rises again between 8 and 16 Å\(^{-1}\), because \(x\) grows from 0.052 to 0.061. Over this interval \(f_{\rm O}\) falls by a factor of about 1.6 and \(f_{\rm Hf}\) by a factor of about 1.9.

The calculation omits relativity, correlation and bonding. As a measure of sensitivity, a change of 1 percent in either form factor at 4 Å\(^{-1}\), with the other fixed, changes \(w_{\rm OO}\) by about 0.03 percentage points. Errors of a few percent in the form factors are therefore small beside the fall from 3.31 to 1.61 percent. In electrons, the weight is much more sensitive to \(f_{\rm O}\) than to \(f_{\rm Hf}\), because \(f_{\rm O}\) is the smaller number.

Three further changes can be evaluated at \(Q=0\), each made separately from the neutral, stoichiometric case:

- Full formal charges, Hf\(^{4+}\) and O\(^{2-}\), give 68 and 10 electrons. The weight becomes \((20/88)^2=5.17\%\). The extra electrons on oxygen are spread out and scatter mainly at low \(Q\), so this increase should not be carried over to large \(Q\).
- An oxygen-poor composition HfO\(_{1.9}\) gives \((15.2/87.2)^2=3.04\%\).
- A trial real dispersion correction of \(-5\) electrons on hafnium gives \((16/83)^2=3.72\%\). The imaginary part of the correction is neglected here.

For comparison with the real material, the packing has a density of 9.32 g/cm\(^3\), about 8 percent below that of the monoclinic crystal, which is about 10.1 g/cm\(^3\). Density does not enter the weights, although it affects the partials. Of the changes evaluated here, the largest comes from the \(Q\) dependence of \(f_i\): in the free-atom estimate it lowers the O-O weight to about 1 percent between 8 and 16 Å\(^{-1}\). The value 3.3 percent is thus the neutral-atom, low-\(Q\) weight for stoichiometric HfO2. An actual comparison should use the composition of the film and the same \(f_i(Q)\) as the data reduction. Further values are listed in the numerical output.

## Calculated quantities

```
Atomic numbers: Hf 72, O 8
Mean scattering weight: 29.3333 electrons/atom
Weight Hf-Hf: 81/121 = 66.942 %; recovered from amplitudes 66.942 %
Weight Hf-O: 36/121 = 29.752 %; recovered from amplitudes 29.752 %
Weight O-O: 4/121 = 3.306 %; recovered from amplitudes 3.306 %
O-O share of ordered pairs, large sample: 44.44 %
Change in S for 0.3 change in S_OO: 0.0099
Packing: 64 Hf, 128 O, box edge 13.389 angstrom
Number density: 0.080 atoms/angstrom^3
Mass density: 9.32 g/cm^3
Number of Q vectors in the weight test: 1871
Largest weight error: 4.4e-16
Mean partials near Q = 40 1/angstrom (Hf-Hf, Hf-O, O-O): 1.043, 1.048, 0.940
Test packing, constant Z weights, Q bins in 1/angstrom:
  Q 1.0-1.5: S -0.689, S_OO -0.254, w_OO*S_OO -0.0084, share 1.22 %
  Q 1.5-2.0: S 0.426, S_OO 0.045, w_OO*S_OO 0.0015, share 0.35 %
  Q 2.0-2.5: S 2.003, S_OO 0.613, w_OO*S_OO 0.0203, share 1.01 %
  Q 2.5-3.0: S 1.041, S_OO 1.580, w_OO*S_OO 0.0522, share 5.01 %
  Q 3.0-3.5: S 0.556, S_OO 1.695, w_OO*S_OO 0.0560, share 10.07 %
  Q 3.5-4.0: S 0.911, S_OO 0.709, w_OO*S_OO 0.0234, share 2.57 %
  Q 4.0-4.5: S 1.575, S_OO 0.530, w_OO*S_OO 0.0175, share 1.11 %
Neon form-factor check, largest gap: 0.0035 electrons
Free-atom form factors (electrons), Q in 1/angstrom:
  Q  0.0: f_Hf 72.00, f_O 8.000, w_OO 3.31 %
  Q  1.0: f_Hf 68.95, f_O 7.471, w_OO 3.17 %
  Q  2.0: f_Hf 63.46, f_O 6.245, w_OO 2.70 %
  Q  4.0: f_Hf 52.51, f_O 3.817, w_OO 1.61 %
  Q  8.0: f_Hf 35.67, f_O 1.856, w_OO 0.89 %
  Q 12.0: f_Hf 25.12, f_O 1.410, w_OO 1.02 %
  Q 16.0: f_Hf 19.00, f_O 1.155, w_OO 1.17 %
w_OO change at Q = 4 1/angstrom if f_Hf drops by 1 electron: 0.055 percentage points
w_OO at Q = 0, full ions Hf4+ and O2-: 5.17 %
w_OO for HfO1.9, atomic-number weights: 3.04 %
w_OO with trial dispersion shift of -5 electrons on Hf: 3.72 %
```
